# The string method for polarization: closure, branch alignment and second-order error

## 1. One electron shared by two sites

Take a chain of identical molecules with lattice constant \(a\) and no hopping between cells. Each molecule holds one electron (spin is added later), with probability \(1-p\) at \(x_1\) and \(p\) at \(x_1+\delta\). Its mean position is \(\bar x=x_1+p\delta\).

The cell-periodic part of a Bloch state is \(u_k=e^{-ikx}\psi_k\). Its two amplitudes are here \(\sqrt{1-p}\,e^{-ikx_1}\) and \(\sqrt p\,e^{-ik(x_1+\delta)}\), so neighbouring points a distance \(b\) apart have the overlap

\[
\langle u_k|u_{k+b}\rangle=e^{-ibx_1}\left(1-p+p\,e^{-ib\delta}\right).
\]

Its phase carries the position. With \(\epsilon=b\delta\), write the bracket as \(1+z\), where \(z=p(-i\epsilon-\epsilon^2/2+i\epsilon^3/6+\dots)\), and use \(\ln(1+z)=z-z^2/2+z^3/3-\dots\). The imaginary terms of third order add up to

\[
i\epsilon^3\left(\frac p6-\frac{p^2}{2}+\frac{p^3}{3}\right)=\frac{i\epsilon^3}{6}\,p(1-p)(1-2p).
\]

Hence

\[
-\mathrm{Im}\ln\langle u_k|u_{k+b}\rangle=b\bar x-\frac{b^3}{6}\kappa_3+O(b^5),\qquad \kappa_3=p(1-p)(1-2p)\delta^3 ,
\]

where \(\kappa_3\) is the third central moment of the electron's position. A string of \(N\) links spans the zone, \(Nb=2\pi/a\), and its total phase is

\[
\phi_N=\frac{2\pi}{a}\left(\bar x-\frac{b^2}{6}\kappa_3\right)+O(b^4).
\]

The phase gives the mean position, with an error of second order in the spacing that measures the skewness of the charge. It is defined modulo \(2\pi\), so \(\bar x\) is known modulo \(a\).

## 2. The string phase in a crystal

Consider independent electrons in a two-dimensional rectangular crystal with edges \(a\) and \(a_\perp\), and \(n\) filled bands separated from the empty ones at every \(\mathbf k\). Strings run along \(\mathbf G=(2\pi/a)\hat{\mathbf x}\), one for each value of \(k_\perp\). On a string, \(k\) denotes \(k_x\), a prime denotes \(\partial_k\), and inner products are taken over one cell. Define

\[
M^{(j)}_{mn}=\langle u_{m,j}|u_{n,j+1}\rangle,\qquad
\phi_N=-\mathrm{Im}\ln\prod_{j=0}^{N-1}\det M^{(j)},\qquad u_{n,N}=e^{-i\mathbf G\cdot\mathbf r}u_{n,0}.
\]

**Why the determinant.** Diagonalization returns the filled states with arbitrary phases, and mixes them arbitrarily at degeneracies. If the filled states at point \(j\) are rotated by a unitary matrix \(U_j\), then \(M^{(j)}\to U_j^\dagger M^{(j)}U_{j+1}\), and the determinant gains \((\det U_j)^*\det U_{j+1}\). Since \(u_N\) is built from \(u_0\), \(U_N=U_0\), and all these factors cancel around the string. Crossings among filled bands are therefore harmless; a crossing with an empty band is not.

**What the phase means.** Along one string the filled states can be chosen smooth and to obey the closure relation: transport them in parallel, \(\langle u_m|u_n'\rangle=0\), then spread the final unitary mismatch evenly over the string. Under parallel transport the mismatch between \(k\) and \(k+G\) is the same matrix for every \(k\), so no kink is left where the string closes. They then have localized hybrid Wannier functions \(w_n\), with

\[
u_{nk}=\sum_R e^{-ik(x-R)}w_n(x-R),\qquad
i u_{nk}'=\sum_R (x-R)e^{-ik(x-R)}w_n(x-R).
\]

The \(y\) dependence at fixed \(k_\perp\) is understood. In \(\langle u_{nk}|iu_{nk}'\rangle\) the cross terms carry \(e^{ik(R-R')}\), and integration over \(k\) leaves those with \(R=R'\). The cell integrals then join into one over all \(x\):

\[
\phi=\oint \sum_n\langle u_{nk}|iu_{nk}'\rangle\,dk=\frac{2\pi}{a}\bar x,\qquad
\bar x=\sum_n\langle w_n|x|w_n\rangle .
\]

In this gauge \(M_{mn}=\delta_{mn}+b\langle u_m|u_n'\rangle+O(b^2)\). The trace of the first-order term is \(-ib\sum_n\langle u_n|iu_n'\rangle\), so one link contributes \(b\sum_n\langle u_n|iu_n'\rangle\) to leading order. The sum tends to \(\phi\), which fixes the sign in the definition.

## 3. Closing the string

The wavevectors \(k\) and \(k+G\) label the same Bloch states. With \(\psi_{k+G}=\psi_k\), the definition of \(u\) gives \(u_{k+G}=e^{-iGx}u_k\).

In a basis of localized orbitals at \(\tau_i\), with a diagonal position operator, use Bloch sums with phases \(e^{i\mathbf k\cdot(\mathbf R+\tau_i)}\). Then

\[
H_{ij}(\mathbf k)=\sum_{\mathbf R}t_{ij}(\mathbf R)\,e^{i\mathbf k\cdot(\mathbf R+\tau_j-\tau_i)} .
\]

Because \(e^{i\mathbf G\cdot\mathbf R}=1\), \(H_{ij}(\mathbf k+\mathbf G)=e^{-i\mathbf G\cdot\tau_i}H_{ij}(\mathbf k)e^{i\mathbf G\cdot\tau_j}\). The eigenvector coefficients therefore obey \(C_i(\mathbf k+\mathbf G)=e^{-i\mathbf G\cdot\tau_i}C_i(\mathbf k)\). In plane waves, multiplication by \(e^{-i\mathbf G\cdot\mathbf r}\) is a shift of labels, \(c_{\mathbf k+\mathbf G}(\mathbf G')=c_{\mathbf k}(\mathbf G'+\mathbf G)\).

Now move the whole crystal by \(d\) along \(x\). In the orbital convention \(H(\mathbf k)\) contains only differences of positions and does not change. The closure factor gains \(e^{-iGd}\) for each filled state, so \(\phi_N\) grows by \(nGd=2\pi nd/a\), as the sum of \(n\) centres must. Without the closure factor the result could not respond to the move. A fresh diagonalization at the last point is no substitute, since its gauge is unrelated to that of \(u_0\).

## 4. Aligning the strings

Each string returns a principal value in \([-\pi,\pi]\). Averaging requires a continuous branch. Going from string to string, replace

\[
\phi_j\leftarrow\phi_j-2\pi\,\mathrm{round}\!\left(\frac{\phi_j-\phi_{j-1}}{2\pi}\right).
\]

This picks the value nearest to the previous string, which is the right one if the true change between neighbours is smaller than \(\pi\). If not, more strings are needed.

Suppose \(m\) of \(M\) strings are left one turn too low. Their average is then too low by \(2\pi m/M\). For \(0<m<M\) this is not a multiple of \(2\pi\), and no later reduction of the phase modulo \(2\pi\) can repair it.

After the last string, return to the first. If its aligned value differs from the starting value by \(2\pi C\), and the strings are dense enough for the rule above to hold at every step, the integer \(C\) is the Chern number, up to a sign convention. For \(C\neq0\), starting at string \(j_0\) adds \(2\pi C\) to the \(j_0\) strings now visited last, and changes the average by \(2\pi Cj_0/M\). The average then has no meaning independent of the starting string, and the algorithm must stop.

With real hoppings \(C=0\). In that case \(H(-\mathbf k)=H(\mathbf k)^*\), so the states at \(-\mathbf k\) can be taken as complex conjugates of those at \(\mathbf k\). Conjugation reverses each overlap, and the string at \(-k_\perp\) repeats the links of the string at \(k_\perp\) in the forward sense. Thus \(\phi(-k_\perp)=\phi(k_\perp)\) modulo \(2\pi\), and the continuous phase retraces its path.

The whole procedure is:

1. Diagonalize on an \(N\times M\) mesh and keep the \(n\) filled states.
2. For each string, append \(e^{-i\mathbf G\cdot\mathbf r}u_0\) and form the \(N\) determinants.
3. Multiply the determinants after dividing each by its modulus; \(\phi_N\) is minus the phase of the product.
4. Align the strings, check for zero winding, and average to obtain \(\bar\phi\).

With two electrons per filled band and ions of charge \(Z_ie\), the dipole per cell divided by the area \(A=aa_\perp\) is

\[
P_x=\frac eA\left[\sum_iZ_ix_i-2a\frac{\bar\phi}{2\pi}\right].
\]

A change of \(\bar\phi\) by \(2\pi\) changes \(P_x\) by \(2e/a_\perp\). Relabelling an ion by one cell changes it by \(Z_ie/a_\perp\), a multiple of the same quantum when \(Z_i\) is even.

## 5. The error of one link

Let \(k\) be the midpoint of a link and \(h=b/2\). Choose the parallel-transport gauge, \(\langle u_m|u_n'\rangle=0\) for all filled \(m,n\). Define the matrices

\[
S_{mn}=\langle u_m'|u_n'\rangle,\qquad T_{mn}=\langle u_m'|u_n''\rangle .
\]

Differentiating the gauge condition once and twice gives

\[
\langle u|u''\rangle=-S,\qquad \langle u|u'''\rangle=-T^\dagger-2T .
\]

Expand \(M=\langle u(k-h)|u(k+h)\rangle\). The first-order term vanishes. The second-order term is

\[
h^2\left[\tfrac12\langle u|u''\rangle-\langle u'|u'\rangle+\tfrac12\langle u''|u\rangle\right]=-2h^2S=-\frac{b^2}{2}S ,
\]

whose trace is real. The third-order term is

\[
h^3\left[\tfrac16\langle u|u'''\rangle-\tfrac12T+\tfrac12T^\dagger-\tfrac16\langle u'''|u\rangle\right].
\]

The outer two terms give \(\tfrac16(-T^\dagger-2T+T+2T^\dagger)=-\tfrac16(T-T^\dagger)\). The bracket is therefore \(-\tfrac23(T-T^\dagger)\), with trace \(-\tfrac43\,i\,\mathrm{Im\,tr}\,T\). Multiplication by \(h^3=b^3/8\) gives \(-(ib^3/6)\,\mathrm{Im\,tr}\,T\).

In \(\ln\det M=\mathrm{tr}(M-1)-\tfrac12\mathrm{tr}(M-1)^2+\dots\) the second term starts at \(b^4\). Also, \(b\to-b\) turns \(M\) into \(M^\dagger\), so the phase is odd in \(b\). Hence

\[
-\mathrm{Im}\ln\det M=\frac{b^3}{6}\,\mathrm{Im\,tr}\,T+O(b^5),\qquad
\ln|\det M|=-\frac{b^2}{2}\mathrm{tr}\,S+O(b^4).
\]

The modulus shows how far the filled space turns in one step. With many bands it can be small although no state turns far, because it is a product over all of them. The phase is poorly determined when the smallest singular value of \(M\) is near zero.

**Removing the gauge.** Let \(P=\sum_n|u_n\rangle\langle u_n|\). In the chosen gauge \(P'u_n=u_n'\), and a further derivative gives \(u_n''=P''u_n+P'P'u_n\). Therefore

\[
\mathrm{tr}\,T=\mathrm{Tr}[PP'P'']+\mathrm{Tr}[PP'P'P'].
\]

From \(P^2=P\) follows \(P'P+PP'=P'\). Multiplying by \(P\) on both sides gives \(PP'P=0\); with \(1-P\) on both sides one finds \((1-P)P'(1-P)=0\). So \(P'\) takes filled states to empty ones and back. Three factors of \(P'\) cannot return a filled state to the filled space, and the last trace vanishes.

## 6. The error of the string

Parallel transport through \(G\) ends in \(e^{-iGx}u_0W\), with \(W\) unitary. Expressed in the transported states, the required end point \(e^{-iGx}u_0\) carries \(W^\dagger\), which adds \(\arg\det W\) to \(\phi_N\). The links contribute \(O(b^3)\) each and their sum vanishes as \(N\to\infty\), so \(\arg\det W=\phi\). What remains is

\[
\phi_N-\phi=\frac{b^3}{6}\sum_j \mathrm{Im\,Tr}[PP'P'']_{\rm mid}+O(b^4).
\]

Since \(P(k+G)=e^{-iGx}P(k)e^{iGx}\), the trace is periodic. An equally spaced sum of a periodic function \(\sum_lf_le^{ilka}\) retains, besides the mean \(f_0\), only harmonics with \(l\) a nonzero multiple of \(N\). For an analytic function these are exponentially small. Thus

\[
\boxed{\;\phi_N-\phi=\frac{b^2}{6}\oint\mathrm{Im\,Tr}[PP'P'']\,dk+O(b^4)\;}
\]

For the molecule of Section 1, \(u=e^{-ik(x-\bar x)}w\) is in parallel-transport gauge, and \(\langle u'|u''\rangle=-i\langle(x-\bar x)^3\rangle=-i\kappa_3\). The earlier result is recovered.

Inversion symmetry makes the trace odd under \(\mathbf k\to-\mathbf k\), because it contains three derivatives. The second-order error then cancels in the average over strings. Near a gap closing \(P\) can change rapidly with \(k\), and the law sets in only when \(b\) resolves that change.

If \(\phi_N=\phi+c_2/N^2+c_4/N^4+\dots\), then

\[
\frac{4\phi_{2N}-\phi_N}{3}=\phi-\frac{c_4}{4N^4}+\dots
\]

Both phases must lie on the same branch before they are combined.

The average over \(k_\perp\) is also periodic quadrature, provided alignment has produced a smooth function with zero winding. Its error falls faster than any power of \(1/M\) for an analytic phase, so the two mesh directions need separate convergence studies.

## 7. A model crystal

The model has \(a=4\) Å, \(a_\perp=5\) Å, four orbitals per cell and two filled bands. Orbitals 1 and 2 lie at \(-2.0\) and \(-1.5\) eV, at \(x/a=0.10\) and \(0.55\), and each site carries an ion of charge \(+2e\). Orbitals 3 and 4 lie at \(1.5\) and \(2.0\) eV. The other positions and the hoppings are listed in the output.

Within each pair there is one bond of 0.3 eV. The top of the lower pair is \(-1.75+\sqrt{0.25^2+0.3^2}=-1.36\) eV, and the bottom of the upper pair is \(+1.36\) eV. By the min–max principle, the lower orbitals as trial space bound the highest filled level from above by the first value. The upper orbitals, as the complement, bound the lowest empty level from below by the second. Coupling between the pairs cannot close this gap of 2.72 eV, in the bulk or in a ribbon; the computed gap is 2.93 eV in both.

**An independent reference.** A ribbon of \(L\) cells, open along \(x\), has \(nL\) filled states at each \(k_\perp\). Let \(X(L)\) be the sum of their mean positions. In a gapped ribbon the end corrections rapidly become independent of \(L\) as the ribbon grows. Once they have settled, one more cell adds the centres of cell number \(L\), counted from zero:

\[
X(L+1)-X(L)=\bar x+nLa .
\]

No Berry phase enters. With 24 and 25 cells and 24 values of \(k_\perp\), the mean of \(2\pi\bar x/a\) is 4.567381 rad. Every string, extrapolated from \(N=64\) and 128, agrees with its ribbon value within \(1.1\times10^{-9}\) rad, apart from one common multiple of \(2\pi\). Omitting the closure factor at \(k_\perp=0\), \(N=32\), gives an error of 1.72 rad.

**Error against spacing.** In the variable \(\theta=ka\) the spacing is \(2\pi/N\). Finite differences of projectors give a string-averaged loop integral of \(-0.038945\), which predicts

\[
N^2(\bar\phi_N-\bar\phi)=\frac{(2\pi)^2}{6}(-0.038945)=-0.2562\ \text{rad}.
\]

The errors relative to the ribbon are:

| \(N\) | error (rad) | \(N^2\times\) error (rad) |
|---|---|---|
| 4 | \(-1.61\times10^{-2}\) | \(-0.2577\) |
| 16 | \(-1.00\times10^{-3}\) | \(-0.2563\) |
| 64 | \(-6.26\times10^{-5}\) | \(-0.2562\) |

Richardson extrapolation from \(N=16,32\) leaves \(9.2\times10^{-8}\) rad, and from \(N=32,64\) it leaves \(5.7\times10^{-9}\) rad. The ratio 15.99 confirms fourth order.

With \(N=64\), the errors from 2, 4 and 8 strings, relative to 24 strings, are \(-7.4\times10^{-2}\), \(-2.2\times10^{-3}\) and \(-1.2\times10^{-6}\) rad. On a \(16\times8\) mesh the spacing along the strings dominates the error.

**Polarization.** With the averaged phases placed on the branch of the ribbon value by adding a multiple of \(2\pi\), the extrapolated phase from \(N=16,32\) is \((4\times4.5671304-4.5663793)/3=4.567381\) rad. The ions contribute \(2(0.10+0.55)=1.30\), so

\[
P_x=\frac{e}{5\ \text{Å}}\left[1.30-\frac{2\times4.567381}{2\pi}\right]=-0.0308\ e/\text{Å}=-49.3\ \text{pC/m},
\]

modulo \(2e/a_\perp=0.4\,e/\text{Å}\).

**Strings across the cut.** Moving the crystal by \(-0.11a\) changes each phase by \(2\pi\times2\times(-0.11)=-1.382\) rad and puts the strings on both sides of \(\pi\). On the \(16\times8\) mesh the phases in rad are listed below. The rule of Section 4 leaves the first string at \(-2.743\) and lowers the three positive values by \(2\pi\). The aligned column is then raised as a whole by one common \(2\pi\), which changes \(P_x\) only by one quantum, so that it lies on the branch of the ribbon values.

| \(k_\perp a_\perp/2\pi\) | principal | aligned | ribbon |
|---|---|---|---|
| 0 | \(-2.743\) | 3.540 | 3.542 |
| 0.125 | \(-2.811\) | 3.472 | 3.473 |
| 0.250 | \(-3.030\) | 3.253 | 3.254 |
| 0.375 | 2.901 | 2.901 | 2.902 |
| 0.500 | 2.681 | 2.681 | 2.681 |

The remaining three strings repeat the values at 0.375, 0.250 and 0.125, as time reversal requires. Relative to this branch, five of eight principal values are one turn too low. Their mean is \(-0.743\) rad instead of 3.184 rad, a difference of \(2\pi\times5/8=3.927\) rad.

The aligned mean gives \(P_x=-0.0307\,e/\text{Å}\), which agrees with the unmoved crystal to the accuracy of the mesh. The principal values give \(-0.1807\,e/\text{Å}\). The false shift is \(2\times(5/8)/5=0.25\,e/\text{Å}\), reduced by one quantum to \(-0.15\,e/\text{Å}\).

In a separate two-band model with winding 1, starting a quarter of the way through the strings changes the average by 1.571 rad, or \(2\pi/4\), as Section 4 predicts. The numerical check printed below contains these comparisons.

## Computed results

```
cell edges: a = 4.0 angstrom, a_perp = 5.0 angstrom
orbital 1: x/a = 0.10, y/a_perp = 0.00, energy = -2.0 eV
orbital 2: x/a = 0.55, y/a_perp = 0.50, energy = -1.5 eV
orbital 3: x/a = 0.45, y/a_perp = 0.10, energy = 1.5 eV
orbital 4: x/a = 0.90, y/a_perp = 0.60, energy = 2.0 eV
bond 1-3, cell (0,0): 1.6 eV
bond 1-3, cell (0,-1): 1.2 eV
bond 2-4, cell (0,0): 1.2 eV
bond 2-4, cell (0,-1): 0.8 eV
bond 1-4, cell (-1,0): 0.8 eV
bond 2-3, cell (0,0): 0.6 eV
bond 1-2, cell (0,0): 0.3 eV
bond 3-4, cell (0,0): 0.3 eV
gap: bulk 2.927 eV, ribbon 2.927 eV, lower bound 2.719 eV
ribbon reference (24 and 25 cells, 24 k_y): mean phase = 4.56738067 rad
largest string-ribbon difference, extrapolated: 1.1e-09 rad
change under random gauge: 1.3e-15 rad
error without exp(-iG.r), k_y=0, N=32: 1.7202 rad
mean loop integral of Im Tr[P P' P'']: -0.038945
predicted N^2*error: -0.25625 rad
N=  4: phase 4.5512721 rad, error -1.611e-02 rad, N^2*error -0.25774 rad, min|det| 0.9451
N=  8: phase 4.5633709 rad, error -4.010e-03 rad, N^2*error -0.25662 rad, min|det| 0.9855
N= 16: phase 4.5663793 rad, error -1.001e-03 rad, N^2*error -0.25634 rad, min|det| 0.9963
N= 32: phase 4.5671304 rad, error -2.503e-04 rad, N^2*error -0.25627 rad, min|det| 0.9991
N= 64: phase 4.5673181 rad, error -6.256e-05 rad, N^2*error -0.25625 rad, min|det| 0.9998
N=128: phase 4.5673650 rad, error -1.564e-05 rad, N^2*error -0.25625 rad, min|det| 0.9999
Richardson error: N=16,32 9.19e-08 rad; N=32,64 5.75e-09 rad; ratio 15.99
error from 2, 4, 8 strings: -7.37e-02, -2.23e-03, -1.23e-06 rad
polarization (N=16,32 extrapolated): -0.030768 e/angstrom = -49.297 pC/m
polarization quantum: 0.400 e/angstrom
crystal moved by -0.11 a; mesh 16 x 8; phases in rad:
 k_y a_perp/2pi=0.000: principal -2.7428, aligned 3.5404, ribbon 3.5418
 k_y a_perp/2pi=0.125: principal -2.8114, aligned 3.4717, ribbon 3.4731
 k_y a_perp/2pi=0.250: principal -3.0301, aligned 3.2531, ribbon 3.2543
 k_y a_perp/2pi=0.375: principal 2.9008, aligned 2.9008, ribbon 2.9015
 k_y a_perp/2pi=0.500: principal 2.6808, aligned 2.6808, ribbon 2.6809
 k_y a_perp/2pi=0.625: principal 2.9008, aligned 2.9008, ribbon 2.9015
 k_y a_perp/2pi=0.750: principal -3.0301, aligned 3.2531, ribbon 3.2543
 k_y a_perp/2pi=0.875: principal -2.8114, aligned 3.4717, ribbon 3.4731
strings on another branch: 5; means: principal -0.7429, aligned 3.1841 rad
P from aligned -0.03070, from principal -0.18070 e/angstrom
Chern model: winding 1, mean changes by 1.5708 rad when the start moves by a quarter of the strings
```
